# How Much Carbon Suppresses Boron Transient Diffusion, and for How Long

**Question.** Ion implantation leaves a silicon-like crystal with excess self-interstitials. During the next anneal they make boron diffuse far faster than in equilibrium, until they have escaped to the surface. Substitutional carbon can capture them. How much carbon lowers the free interstitial concentration tenfold, how does that amount scale, and by how much does the boron spread less?

**Answer.** The first two parts are a problem of equilibrium between free and captured interstitials. The third also needs the time dependence, because a captured interstitial may be released again.

## What is counted

Let $T_0$ be the initial concentration of excess interstitials dissolved in the lattice, free or bound to carbon. Let $C_0$ be the carbon concentration, all substitutional before capture begins. Each carbon atom binds at most one interstitial. Write $I$ for free interstitials, $B$ for bound ones and $S$ for carbon atoms still able to capture.

The algebra uses atomic units with $k_B=1$, so the temperature $\tau$ is an energy. The formulas keep their form in any consistent units, and numbers are inserted in eV and angstrom. Defects are dilute, and $I$ stays far above its thermal equilibrium value, so that value is neglected. Interstitials are assumed not to bind to one another, so no pairs or larger clusters are present or form during the anneal; this limit is discussed at the end.

## The mass-action law

Consider a volume $V$ with $M$ lattice sites, $N_C$ carbon atoms and $N_I$ interstitials, of which $m$ are bound. A bound interstitial has $g_b$ configurations at its carbon atom, and its energy is lower by $E_b>0$ than that of a free one. A free interstitial has $g_f$ configurations at each of the $M-N_C$ other sites. Differences in vibrational free energy are left out. The statistical weight of $m$ bound interstitials is

$$W(m)=\binom{N_C}{m}g_b^m e^{mE_b/\tau}\binom{M-N_C}{N_I-m}g_f^{N_I-m}.$$

Binding one more interstitial changes the first binomial by the factor $(N_C-m)/(m+1)$ and the second by $(N_I-m)/(M-N_C-N_I+m+1)$. Therefore

$$\frac{W(m+1)}{W(m)}=\frac{g_b}{g_f}e^{E_b/\tau}\,\frac{(N_C-m)(N_I-m)}{(m+1)(M-N_C-N_I+m+1)}.$$

This ratio falls as $m$ grows, so $W$ has a single peak, located where the ratio passes through one. For large numbers the added ones can be dropped, and for dilute defects the last bracket is close to $M$. Setting the ratio to one gives

$$m=\frac{g_b}{g_f M}e^{E_b/\tau}(N_C-m)(N_I-m).$$

Divide by $V$ and use $B=m/V$, $S=(N_C-m)/V$, $I=(N_I-m)/V$ and the site density $n_s=M/V$:

$$B=K I S,\qquad K=\frac{g_b}{g_f n_s}e^{E_b/\tau}.$$

The constant $K$ is a volume. It expresses a competition: binding gains energy, while freedom offers $n_s$ sites per unit volume.

## The carbon requirement

Interstitials and carbon are both conserved during capture:

$$T_0=I+B,\qquad C_0=S+B.$$

Ask for a reduction by a factor $R$, that is $I=T_0/R$. The first balance gives $B=(1-1/R)T_0$, and hence $B/I=R-1$. Mass action says $B/I=KS$, so the carbon that must remain unoccupied is $S=(R-1)/K$. Adding the occupied carbon gives

$$C_0=\frac{R-1}{K}+\left(1-\frac1R\right)T_0 .$$

For a tenfold reduction, $C_0=9/K+0.9\,T_0$.

The second term is stoichiometric: nine tenths of the interstitials each occupy a carbon atom. The first is the unoccupied carbon needed to hold them there against thermal release. The ratio of the first term to the second is $R/(KT_0)$, which separates two regimes.

- For $KT_0\ll R$, binding sets the requirement. It is nearly independent of the implanted damage and varies with temperature as $e^{-E_b/\tau}$.
- For $KT_0\gg R$, stoichiometry sets it. It is proportional to the damage and nearly independent of temperature and binding energy.

A larger $R$ is costly in the first regime, where $C_0$ grows as $R-1$. The stoichiometric term can never exceed $T_0$.

## A worked estimate

Take round model parameters: $n_s=0.05$ Å$^{-3}$, $E_b=1.0$ eV, $\tau=0.09$ eV, $g_b=g_f=6$ and $T_0=5\times10^{-6}$ Å$^{-3}$. The Boltzmann factor is $e^{1.0/0.09}=6.69\times10^4$, so

$$K=\frac{6.69\times10^4}{0.05}=1.338\times10^6\ \text{Å}^3 .$$

The two parts of the requirement are

$$\frac9K=6.73\times10^{-6}\ \text{Å}^{-3},\qquad 0.9\,T_0=4.50\times10^{-6}\ \text{Å}^{-3},$$

and their sum is

$$C_0=1.12\times10^{-5}\ \text{Å}^{-3},\quad\text{or}\quad 1.1\times10^{19}\ \text{cm}^{-3}.$$

This is about 0.02 percent of the lattice sites, or 2.2 carbon atoms per interstitial. Since $KT_0=6.7$ is comparable with $R=10$, the example lies between the two regimes and neither term may be dropped.

To see what dropping one would cost, solve for $I$ at given carbon. The balances give $B=T_0-I$ and $S=C_0-T_0+I$. Inserting them in $B=KIS$ yields

$$K I^2+bI-T_0=0,\qquad b=1+K(C_0-T_0).$$

The product of the roots is $-T_0/K<0$, so one root is positive. It is $I=[-b+\sqrt{b^2+4KT_0}]/(2K)$. Multiplying numerator and denominator by $b+\sqrt{b^2+4KT_0}$ and inverting gives the reduction factor

$$\frac{T_0}{I}=\frac{b+\sqrt{b^2+4KT_0}}{2}.$$

With carbon $9/K$ alone, $b=1+9-6.69=3.31$ and the reduction is 4.7. With one carbon atom per interstitial, $C_0=T_0$, so $b=1$ and the reduction is 3.1. Both fall well short of ten.

A canonical average over all occupations of a finite lattice, which does not use the mass-action law, tests the full formula. With the calculated carbon it gives a reduction of 10.003. With $g_b/g_f=1/3$, and the carbon recalculated for that ratio, it gives 10.005. The test allows 0.2 percent for finite numbers and excluded sites.

The requirement is sensitive to the binding energy. A change of 0.1 eV multiplies or divides $9/K$ by $e^{0.1/0.09}\approx3.0$. The requirement becomes $2.5\times10^{-5}$ Å$^{-3}$ for 0.9 eV and $6.7\times10^{-6}$ Å$^{-3}$ for 1.1 eV. These are changes by factors of 2.2 and 1.7, both below 3.0 because the stoichiometric term stays at $4.5\times10^{-6}$ Å$^{-3}$. An uncertainty of 0.1 eV in the binding energy thus changes the estimate by about a factor of two. The neglected vibrational entropy also enters $K$ exponentially: if binding lowered it by $3k_B$, $9/K$ would grow by $e^3\approx20$ and the whole requirement about twelvefold.

## From free interstitials to boron spread

Suppose that a fixed boron atom becomes mobile by meeting a free interstitial, at rate $aI$, and becomes fixed again at rate $r$. Boron is dilute enough not to drain the interstitial pool, and $I$ is uniform across the boron profile. With fixed and mobile boron densities $n_f(x,t)$ and $n_m(x,t)$,

$$\partial_t n_f=-aIn_f+rn_m,\qquad \partial_t n_m=D_m\partial_x^2n_m+aIn_f-rn_m .$$

Add the equations: the exchange terms cancel. Multiply the sum by $x^2$, integrate over $x$, and divide by the total amount of boron $N$. Two integrations by parts, with vanishing boundary terms, turn $\int x^2\partial_x^2n_m\,dx$ into $2\int n_m\,dx$. The same procedure with $x$ in place of $x^2$ gives zero, so the centre does not move. The variance $\sigma^2$ of the profile therefore obeys

$$\frac{d\sigma^2}{dt}=2D_m f,\qquad f=\frac1N\int n_m\,dx .$$

Integrating the mobile equation gives $df/dt=aI(1-f)-rf$. If $f\ll1$ and $r$ is fast compared with changes in $I$, then $f\simeq aI/r$, and

$$\Delta\sigma^2\simeq\frac{2D_ma}{r}\int_0^t I\,dt' .$$

The rate of spreading follows $I$, so the calculated carbon lowers the initial rate tenfold once capture has equilibrated. The accumulated spread follows the time integral of $I$, called the exposure below.

## Reversible traps delay the exposure

Let free interstitials escape to the surface at a single rate $\nu$, a lumped description of diffusion to a sink. It does not resolve depth: close to the surface, where interstitials escape sooner, the early saving is smaller than calculated here. Bound ones are immobile, and capture and release are fast compared with $\nu$. Now let $T(t)=I+B$ be the concentration remaining, so that

$$\frac{dT}{dt}=-\nu I,\qquad \nu\int_0^t I\,dt'=T_0-T(t).$$

The second equation is the integral of the first. Without carbon, $T=I=T_0e^{-\nu t}$. With carbon, put $S=C_0-B$ in the mass-action law and solve for $B$:

$$B=\frac{KC_0I}{1+KI},\qquad \frac TI=1+\frac{KC_0}{1+KI}\le 1+KC_0 .$$

Hence $-dT/dt\ge\nu T/(1+KC_0)$, and $T$ decays to zero. The completed exposure is $T_0/\nu$ with or without carbon. In this model, reversible trapping does not reduce the final boron spread at all. Each interstitial must still leave through the free state, and the mean free time before it escapes is $1/\nu$, however often it is captured on the way.

To find how the exposure builds up, differentiate $T$ with respect to $I$:

$$\frac{dT}{dI}=1+\frac{KC_0}{(1+KI)^2}.$$

Inserting this in $dT=-\nu I\,dt$ gives

$$\nu\,dt=-\frac{dI}{I}\left[1+\frac{KC_0}{(1+KI)^2}\right].$$

The second term is integrated with the partial fractions

$$\frac1{I(1+KI)^2}=\frac1I-\frac K{1+KI}-\frac K{(1+KI)^2},$$

whose antiderivative is $\ln[I/(1+KI)]+1/(1+KI)$. Starting from $I_0=T_0/R$, just after capture has equilibrated,

$$\nu t=\ln\frac{I_0}{I}+KC_0\left[\ln\frac{I_0(1+KI)}{I(1+KI_0)}+\frac1{1+KI_0}-\frac1{1+KI}\right].$$

For a chosen $t$ this fixes $I$, then $T$, and the exposure relative to carbon-free material is

$$q(t)=\frac{1-T(t)/T_0}{1-e^{-\nu t}} .$$

At short times $T_0-T\simeq\nu I_0t$, so $q\to1/R$. Later $q$ is larger, because the bracket multiplying $dI/I$ exceeds one: $I$ decays more slowly than $e^{-\nu t}$. For the worked example:

| $\nu t$ | exposure ratio $q$ |
|---:|---:|
| 0.1 | 0.10 |
| 1 | 0.15 |
| 3 | 0.26 |
| 10 | 0.57 |
| 30 | 0.89 |
| 100 | 1.00 |

The reduction is close to tenfold for an anneal much shorter than $1/\nu$, about fourfold at $\nu t=3$, and gone by $\nu t=100$. The long tail follows from $T/I$, which rises from 10 at the start towards $1+KC_0=16$ as carbon is vacated. The last interstitials thus escape about 16 times more slowly than without carbon.

There is also a crossover at $\nu t=2.7$, where both materials have $I=3.5\times10^{-7}$ Å$^{-3}$. Without carbon, that is all that remains, $e^{-2.67}\approx7$ percent of $T_0$. With carbon, $KI=0.46$ and $KC_0=15.0$, so

$$\frac{T}{T_0}=\frac{3.45\times10^{-7}}{5\times10^{-6}}\left(1+\frac{15.0}{1.46}\right)\approx0.78 .$$

More than three quarters of the interstitials are still in the crystal. From then on, boron diffuses faster in the material with carbon, and this later diffusion makes up the earlier saving.

Explicit capture and release kinetics, started with every interstitial free, agree with the time law within the tested 0.1 percent. A boron profile on a grid, with separate fixed and mobile populations, gives a variance-growth ratio of 0.147 at $\nu t=1$, equal to the exposure ratio to the digits shown.

A short anneal can still be useful. With fast capture, $I\le I_0$ and its exposure is at most $I_0t$, which is a fraction $\nu t/R$ of the completed exposure $T_0/\nu$. Stopping by $\nu t=1$ therefore keeps the spread to at most one tenth of that from a completed carbon-free transient. The remaining interstitials are still stored, however, and in this model a later anneal at which they can escape resumes the diffusion. The time $1/\nu$ can also be very short. At $\tau=0.09$ eV, about 1040 K, a free-interstitial diffusivity $D$ of order $10^{-7}$ cm$^2$/s and a sink at $L=100$ nm give $L^2/D$ of about a millisecond. Transients in implanted silicon usually last much longer, because clusters, left out here, release interstitials slowly.

## Permanent removal makes the reduction last

The final spread falls if bound interstitials can disappear without first becoming free. Let each bound pair be removed at rate $\lambda$, taking its carbon atom with it. This may describe conversion to a stable immobile complex, or escape of a mobile pair to the surface. It does not describe a complex that takes up a second substitutional carbon atom, as forms in silicon; that route also lowers $S$. In silicon the carbon–interstitial pair is mobile, so the unchanged final spread found above for immobile traps should not be carried over to it. With $P$ the concentration of pairs removed and $J$ the net capture rate,

$$\dot I=-\nu I-J,\qquad \dot B=J-\lambda B,\qquad \dot P=\lambda B,\qquad S=C_0-B-P .$$

The case $\lambda=\nu$ has a simple solution. Try $J=0$, so that free and bound interstitials both decay as $e^{-\nu t}$ and $B/I$ keeps its initial value $R-1$. Then $\dot B+\dot P=0$, so $S$ stays constant at $(R-1)/K$. Mass action remains satisfied, which is consistent with $J=0$. Thus

$$I(t)=\frac{T_0}{R}e^{-\nu t},\qquad \nu\int_0^\infty I\,dt=\frac{T_0}{R}.$$

The free concentration is now one tenth of its carbon-free value throughout the transient, and so is the final boron exposure. The explicit kinetics give 0.1000 for the completed exposure in units of $T_0/\nu$.

For other values of $\lambda$, a simple estimate exists when carbon is in large excess, $C_0\gg T_0$, and release from carbon is fast compared with $\lambda$ as well as $\nu$, so that removal does not disturb the mass-action balance. Then $S$ is nearly constant and $B\simeq(R-1)I$ throughout. Every interstitial leaves by one of the two routes:

$$T_0=\nu\int_0^\infty I\,dt+\lambda\int_0^\infty B\,dt\simeq[\nu+(R-1)\lambda]\int_0^\infty I\,dt .$$

The completed exposure relative to carbon-free material is therefore

$$q_\infty\simeq\frac{1}{1+(R-1)\lambda/\nu}.$$

It equals one for $\lambda=0$ and $1/R$ for $\lambda=\nu$, in agreement with the two cases above. For $R=10$, removal at only $\lambda=\nu/9$ already halves the final spread. Slow removal is effective because nine interstitials are bound for each free one. In the worked example carbon is not in large excess, so for intermediate $\lambda$ this formula is a guide rather than a result.

## Where the estimate fails

**Interstitial clusters.** Interstitials in a real crystal can also bind to one another. Suppose that pairs formed with the same constant as binding to carbon, so that their concentration were $KI^2$. In carbon-free material $T_0=I+2KI^2$ would then leave only 24 percent of the interstitials of the worked example free. With the calculated carbon, $T_0=I+2KI^2+KC_0I/(1+KI)$ would leave 8.5 percent, a reduction by a factor of only 2.8. The example therefore applies only where such binding is negligible. Implanted silicon commonly does form interstitial clusters, so the example is not a prediction for it. If extended clusters exchange interstitials rapidly with the lattice, they hold $I$ near the value at which they neither grow nor dissolve. Carbon then removes free interstitials, but the clusters replace them. The free concentration can fall below that value only after the clusters have dissolved. To bring it to a tenth of that value, take this target as $I$ and include the clustered interstitials in $T_0$. The balances and mass action then give $C_0=(T_0-I)[1+1/(KI)]$, which is more carbon than the tenfold formula above gives, because the target lies below $T_0/10$.

**Slow capture.** Before capture equilibrates, boron sees the full concentration $T_0$. If this takes a time $t_c$, the added exposure is at most about $T_0t_c$. It is negligible beside the $I_0t$ of a short anneal when $t_c\ll t/R$.

**Unavailable carbon.** $C_0$ counts substitutional atoms that can each capture an interstitial. Carbon already in precipitates or stable complexes does not count, so the total carbon content may have to be higher. The worked value also lies well above the equilibrium solubility of carbon in silicon, a few $10^{17}$ cm$^{-3}$ at the melting point and far less at annealing temperatures. Such a concentration can be held on substitutional sites only metastably, as after epitaxial growth or implantation with regrowth.

**Thermal background.** Surfaces restore the equilibrium interstitial concentration. Once the excess is comparable with it, the loss rate is no longer $\nu I$, and ordinary equilibrium diffusion of boron must be added.

The value $1.1\times10^{19}$ cm$^{-3}$ is thus the carbon needed for a tenfold lower initial diffusion rate with the chosen parameters and without interstitial clustering. Whether the final profile is also narrower depends on how long the anneal lasts and on whether bound interstitials are removed without first becoming free, which the mass-action law does not contain. The numerical output below lists the values used here.

## Table of computed values

```
Site density n_s: 0.050 angstrom^-3
Binding energy E_b: 1.00 eV
Thermal energy: 0.090 eV
Configurations per site, bound and free: 6, 6
Total excess interstitials T0: 5.000e-06 angstrom^-3
Target reduction R: 10.0 (dimensionless)
Boltzmann factor exp(E_b/thermal energy): 6.6910e+04
Binding constant K: 1.3382e+06 angstrom^3
Product K*T0: 6.6910 (dimensionless)
Free interstitials after trapping: 5.000e-07 angstrom^-3
Bound interstitials: 4.500e-06 angstrom^-3
Remaining substitutional carbon 9/K: 6.7254e-06 angstrom^-3
Required initial carbon C0: 1.1225e-05 angstrom^-3
Required initial carbon C0, converted: 1.123e+19 cm^-3
Carbon per lattice site: 0.0225 percent
Carbon atoms per interstitial C0/T0: 2.2451
Lattice-sum reduction, g_bound/g_free = 1: 10.0026
Lattice-sum reduction, g_bound/g_free = 1/3: 10.0045
Reduction with carbon = 9/K only: 4.725
Reduction with carbon = T0 (one per interstitial): 3.135
Required carbon for E_b = 0.90 eV: 2.4930e-05 angstrom^-3
Required carbon for E_b = 1.10 eV: 6.7140e-06 angstrom^-3
Stoichiometric floor 0.9*T0: 4.500e-06 angstrom^-3
Low-concentration ratio T/I = 1+K*C0: 16.022
Boron exposure ratio, carbon/no carbon, nu*t = 0.1: 0.1043
Boron exposure ratio, carbon/no carbon, nu*t = 1: 0.1468
Boron exposure ratio, carbon/no carbon, nu*t = 3: 0.2567
Boron exposure ratio, carbon/no carbon, nu*t = 10: 0.5688
Boron exposure ratio, carbon/no carbon, nu*t = 30: 0.8908
Boron exposure ratio, carbon/no carbon, nu*t = 100: 0.9987
Crossover of free concentrations: nu*t = 2.6735
Free concentration at crossover: 3.4505e-07 angstrom^-3
Final exposure nu*integral(I dt)/T0, reversible: 1.000000
Final exposure, permanent removal at rate nu: 0.100000
Boron variance growth ratio on grid, nu*t = 1: 0.1469
```
